**Stepwise trap density from space-charge-limited current**

The program tests R = (χ/χ_l) S D κ^(−1/l), the recovered trap density divided by the true one for an exponential distribution. Here l = E_t/kT, χ is the assumed charge factor and χ_l its power-law value, S is the thermal factor, D the finite-step factor, and κ the exit field in units of V/L. Synthetic currents come from Fermi–Dirac filling and quadrature, and are compared with a separate integration over field. Assertions cover the exit-plane relations with an added Gaussian band, R for several step sizes and two temperatures, the corrected reconstruction, and the noise and best-step laws. At 300 K the naive scheme with χ = 1 recovers 75–76% of the true density, while the fully corrected scheme is within 0.6% on noise-free drift-only data. With an assumed Fermi depth of 0.05 eV at the contacts, a drift-diffusion solution gives 16.5 times the drift-only current at 1 V and 1.84 times at 10 V. The output also shows that Coulomb barrier lowering, if the traps are charged when empty, reduces the naive ratio to 0.18–0.31 in the end steps.

## Numerical check

```python
# RESULT UNDER TEST
# Stepwise trap spectroscopy from space-charge-limited current J(V):
#   Fermi shift  dE = kT ln(J2 V1/(J1 V2)),  g = chi eps (V2-V1)/(e L^2 dE).
# For g(E) = (Nt/Et) exp(-E/Et), l = Et/kT, r = V2/V1, recovered/true is
#   R = chi/chi_l * (pi/l)/sin(pi/l) * (sqrt(r)-1/sqrt(r))/ln(r) * kappa**(-1/l)
#   kappa = (2l+1)/(l+1),  chi_l = l(2l+1)/(l+1)^2.
# For any trap distribution, with m = dlnJ/dlnV, the field at the collecting
# plane is kappa V/L with kappa = 2 - 1/m (drift-only transport).
# Symbols: E depth below band edge (eV), y = ln(n/Nc), n free density,
# rho free plus trapped density, kT in eV. SI units inside, engineering units out.
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, simpson
from scipy.interpolate import CubicSpline
from scipy.sparse import bmat, diags
from scipy.sparse.linalg import spsolve

q = sc.e
kB = sc.k / sc.e
L = 300e-9              # film thickness, m
eps_r = 30.0
eps = eps_r * sc.epsilon_0
mu = 0.1e-4             # mobility, m^2/Vs
Nc = 1e26               # band effective density, m^-3
Nt = 1e25               # total trap density, m^-3
Et = 0.08               # trap slope energy, eV
T_room, T_use = 300.0, 358.0
contact_depth = 0.05    # Fermi depth at ohmic contacts, eV
eps_optical = 6.0       # rough, for Coulomb barrier lowering
breakdown = 1e8         # rough breakdown field, V/m
heat_cond = 1.0         # rough thermal conductivity, W/(m K)
noise = 0.01            # relative current noise


def true_dos(E):
    return Nt / Et * np.exp(-E / Et)


def trapped_charge(dos, kT):
    """Spline of ln(trapped density) against y, by Fermi-Dirac quadrature."""
    E = np.linspace(0.0, 5.0, 10001)
    weight = dos(E)
    y = np.arange(-75.0, 10.01, 0.25)
    values = []
    for level in y:
        arg = np.clip(-(E + level * kT) / kT, -600, 600)
        values.append(simpson(weight / (1 + np.exp(arg)), x=E))
    return CubicSpline(y, np.log(values))


def drift_curve(ln_trap):
    """Drift-only J(V), parametrized by the free density at the exit."""
    y = np.linspace(10.0, -45.0, 11001)
    n = Nc * np.exp(y)
    rho = n + np.exp(ln_trap(y))
    i2 = cumulative_trapezoid(1 / (n * rho), -y, initial=0)
    i3 = cumulative_trapezoid(1 / (n**2 * rho), -y, initial=0)
    keep = y < 4
    y, n, rho, i2, i3 = [a[keep][::-1] for a in (y, n, rho, i2, i3)]
    J = q**2 * mu * L / (eps * i2)
    V = eps * J**2 / (q**3 * mu**2) * i3
    return V, J, n, rho


def interpolator(V, J):
    spline = CubicSpline(np.log(V), np.log(J))
    return lambda v: np.exp(spline(np.log(v)))


def field_curve(ln_trap, kT, lowering):
    """J(V) by integration over field; barrier lowering = lowering*sqrt(F)."""
    F = np.logspace(2, 8.5, 4001)
    Vs, Js = [], []
    for J in np.logspace(-3, 10, 131):
        n = J / (q * mu * F)
        y = np.log(n / Nc) - lowering * np.sqrt(F) / kT
        rho = n + np.exp(ln_trap(np.minimum(y, 10.0)))
        x = cumulative_trapezoid(eps / (q * rho), F, initial=0)
        if x[-1] < L:
            break
        pot = cumulative_trapezoid(eps * F / (q * rho), F, initial=0)
        Vs.append(np.interp(L, x, pot))
        Js.append(J)
    return np.array(Vs), np.array(Js)


def plain_steps(V, J, kT, chi=1.0):
    shift = kT * np.log(J[1:] * V[:-1] / (J[:-1] * V[1:]))
    depth = kT * np.log(q * mu * Nc * V / (J * L))
    g = chi * eps * np.diff(V) / (q * L**2 * shift)
    return (depth[1:] + depth[:-1]) / 2, g, shift


def corrected_steps(V, J, kT):
    """Uses the local slope m to obtain exit field, free and total density."""
    lnV = np.log(V)
    m = np.gradient(np.log(J), lnV, edge_order=2)
    kappa = 2 - 1 / m
    ln_n = np.log(J * L / (q * mu * kappa * V))
    rho = eps * kappa * V / (q * L**2) * np.gradient(ln_n, lnV, edge_order=2) / m
    depth = kT * (np.log(Nc) - ln_n)
    g = np.diff(rho) / (-np.diff(depth))
    return (depth[1:] + depth[:-1]) / 2, g, (m[1:] + m[:-1]) / 2


def thermal_factor(l):
    return (np.pi / l) / np.sin(np.pi / l)


def secant_factor(r):
    return (np.sqrt(r) - 1 / np.sqrt(r)) / np.log(r)


def predicted_ratio(l, r, chi=1.0):
    kappa = (2 * l + 1) / (l + 1)
    chi_l = l * (2 * l + 1) / (l + 1)**2
    return chi / chi_l * thermal_factor(l) * secant_factor(r) * kappa**(-1 / l)


def bernoulli(x):
    small = np.abs(x) < 1e-5
    safe = np.where(small, 1.0, np.clip(x, -500, 500))
    return np.where(small, 1 - x / 2, safe / np.expm1(safe))


def bernoulli_slope(x):
    small = np.abs(x) < 1e-5
    safe = np.where(small, 1.0, np.clip(x, -500, 500))
    return np.where(small, -0.5, (1 - bernoulli(-safe)) / np.expm1(safe))


def drift_diffusion(voltages, ln_trap, kT):
    """Newton solution with diffusion and two ohmic contacts."""
    cells = 300
    s = 0.5 * (1 - np.cos(np.pi * np.arange(cells + 1) / cells))
    h = np.diff(s)
    hl, hr = h[:-1], h[1:]
    width = (hl + hr) / 2
    c = q * L**2 / (eps * kT)
    psi = np.zeros(cells + 1)
    y = np.full(cells + 1, -contact_depth / kT)
    slope = ln_trap.derivative()
    poisson = diags([1 / hl[1:], -(1 / hl + 1 / hr), 1 / hr[:-1]], [-1, 0, 1])
    currents, previous = [], 0.0
    for V in voltages:
        psi = psi + (V - previous) / kT * s
        previous = V
        for _ in range(200):
            d = np.diff(psi)
            u = np.exp(y)
            a = u[:-1] * bernoulli(-d) / h
            b = u[1:] * bernoulli(d) / h
            flux = a - b
            dq = -(u[:-1] * bernoulli_slope(-d) + u[1:] * bernoulli_slope(d)) / h
            yi = y[1:-1]
            trap = np.exp(ln_trap(yi))
            free = Nc * np.exp(yi)
            res1 = d[1:] / hr - d[:-1] / hl - c * width * (free + trap)
            scale = 1 / (a[1:] + b[:-1])
            res2 = scale * (flux[1:] - flux[:-1])
            j12 = diags(-c * width * (free + trap * slope(yi)))
            ql, qr = dq[:-1], dq[1:]
            j21 = diags(scale) @ diags([ql[1:], -(ql + qr), qr[:-1]], [-1, 0, 1])
            j22 = diags(scale) @ diags(
                [-a[:-1][1:], a[1:] + b[:-1], -b[1:][:-1]], [-1, 0, 1])
            jac = bmat([[poisson, j12], [j21, j22]], format="csc")
            step = spsolve(jac, -np.concatenate([res1, res2]))
            dpsi, dy = step[:cells - 1], step[cells - 1:]
            damp = min(1.0, 2.0 / max(np.max(np.abs(dy)), 1e-30))
            psi[1:-1] += damp * dpsi
            y[1:-1] += damp * dy
            if np.max(np.abs(step)) < 1e-6:
                break
        else:
            raise RuntimeError("drift-diffusion iteration did not converge")
        d = np.diff(psi)
        u = np.exp(y)
        k = cells // 2
        mid = (u[k] * bernoulli(-d)[k] - u[k + 1] * bernoulli(d)[k]) / h[k]
        currents.append(q * mu * kT * Nc / L * mid)
    return np.array(currents)


kT = kB * T_room
l = Et / kT
kappa_l = (2 * l + 1) / (l + 1)
chi_l = l * (2 * l + 1) / (l + 1)**2
ln_trap = trapped_charge(true_dos, kT)

# Thermal smearing: quadrature against closed form, deep Fermi level.
numeric = np.exp(ln_trap(-0.5 / kT))
assert abs(numeric / (Nt * np.exp(-0.5 / Et) * thermal_factor(l)) - 1) < 1e-3

# Synthetic data, checked by a separate integration over field.
Vc, Jc, nc, rc = drift_curve(ln_trap)
current = interpolator(Vc, Jc)
V = np.logspace(0, 1, 9)
J = current(V)
r = V[1] / V[0]
J_field = interpolator(*field_curve(ln_trap, kT, 0.0))(V)
assert np.max(np.abs(J_field / J - 1)) < 2e-3

# Absolute power-law current at the lowest voltage.
rho_exit = chi_l * eps * V[0] / (q * L**2)
J_law = q * mu * Nc * (rho_exit / (Nt * thermal_factor(l)))**l * kappa_l * V[0] / L
assert abs(J_law / J[0] - 1) < 0.01

# Exit-plane identities for a distribution that is not exponential.
def bumped_dos(E):
    bump = 1e23 / (0.02 * np.sqrt(2 * np.pi)) * np.exp(-((E - 0.38) / 0.02)**2 / 2)
    return true_dos(E) + bump

Vb, Jb, nb, rb = drift_curve(trapped_charge(bumped_dos, kT))
mb = np.gradient(np.log(Jb), np.log(Vb))
kappa_b = Jb * L / (q * mu * nb * Vb)
rho_b = eps * kappa_b * Vb / (q * L**2) * np.gradient(np.log(nb), np.log(Jb))
window = (Vb > 1) & (Vb < 10)
identity_error = np.max(np.abs(kappa_b - (2 - 1 / mb))[window])
assert identity_error < 1e-3
assert np.max(np.abs(rho_b / rb - 1)[window]) < 1e-3
assert np.ptp(mb[window]) > 0.2

# Plain and corrected reconstruction.
E1, g1, shift = plain_steps(V, J, kT)
R1 = g1 / true_dos(E1)
R_pred = predicted_ratio(l, r)
assert abs(R1[0] / R_pred - 1) < 0.01
assert np.max(np.abs(R1 / R_pred - 1)) < 0.05
E2, g2, m2 = corrected_steps(V, J, kT)
R2 = g2 / true_dos(E2)
R3 = R2 / thermal_factor(m2 - 1)
assert abs(R2[0] / (thermal_factor(l) * secant_factor(r)) - 1) < 0.01
assert abs(R3[0] / secant_factor(r) - 1) < 0.01
assert np.max(np.abs(R3 - 1)) < 0.05

# Step-size law on coarse steps.
coarse = []
for ratio in (2.0, 4.0):
    Vp = np.array([1.0, ratio])
    Ep, gp, _ = plain_steps(Vp, current(Vp), kT)
    coarse.append((ratio, gp[0] / true_dos(Ep[0]), predicted_ratio(l, ratio)))
    assert abs(coarse[-1][1] / coarse[-1][2] - 1) < 0.01

# Noise scatter and best step, by random sampling around 2 V.
rng = np.random.default_rng(7)
z = rng.standard_normal(20000) - rng.standard_normal(20000)

def pair_estimate(s, amplitude):
    v = 2.0 * np.exp(np.array([-s / 2, s / 2]))
    j = current(v)
    d = kT * (np.log(j[1] * v[0] / (j[0] * v[1])) + amplitude * z)
    return eps * (v[1] - v[0]) / (q * L**2 * d)

g_limit = pair_estimate(0.001, 0.0)[0]
scatter = np.std(pair_estimate(0.1, noise)) / g_limit
scatter_law = np.sqrt(2) * noise / (l * 0.1)
assert abs(scatter / scatter_law - 1) < 0.05
s_grid = np.arange(0.2, 0.9, 0.002)
rms = [np.sqrt(np.mean((pair_estimate(s, noise) / g_limit - 1)**2)) for s in s_grid]
s_best = s_grid[int(np.argmin(rms))]
s_law = (24 * noise / l)**(1 / 3)
assert abs(s_best / s_law - 1) < 0.05

# Higher temperature of use.
kT_hot = kB * T_use
J_hot = interpolator(*drift_curve(trapped_charge(true_dos, kT_hot))[:2])(V)
E_hot, g_hot, _ = plain_steps(V, J_hot, kT_hot)
R_hot = g_hot / true_dos(E_hot)
R_hot_pred = predicted_ratio(Et / kT_hot, r)
assert abs(R_hot[0] / R_hot_pred - 1) < 0.02

# Diffusion and ohmic contacts.
V_sweep = 10**(np.arange(-16, 25) / 16)
J_dd = drift_diffusion(np.concatenate([[0.0], V_sweep]), ln_trap, kT)[1:]
excess = J_dd / current(V_sweep)
assert excess[16] > excess[24] > excess[32] > excess[40]
assert 0.8 < excess[32] < 2.0
E_dd, g_dd, _ = plain_steps(V, J_dd[16:33:2], kT)
R_dd = g_dd / true_dos(E_dd)
E_dc, g_dc, _ = corrected_steps(V, J_dd[16:33:2], kT)
R_dc = g_dc / true_dos(E_dc)

# Coulomb barrier lowering, if traps were charged when empty.
lowering = np.sqrt(q / (np.pi * eps_optical * sc.epsilon_0))
J_pf = interpolator(*field_curve(ln_trap, kT, lowering))(V)
E_pf, g_pf, _ = plain_steps(V, J_pf, kT)
R_pf = g_pf / true_dos(E_pf)

# Tunnelling through the tilted barrier, free-electron mass: gain at the most
# favourable single energy. The emission rate summed over energies gains more.
F_exit = kappa_l * V[-1] / L
part = np.linspace(0, E2[-1], 20001)
wkb = 4 * np.sqrt(2 * sc.m_e) * (part * q)**1.5 / (3 * sc.hbar * q * F_exit)
tunnel_gain = np.max(part / kT - wkb)
n_exit = J[-1] / (q * mu * F_exit)
rho_top = n_exit + np.exp(ln_trap(np.log(n_exit / Nc)))
heating = J[-1] * V[-1] * L / heat_cond

print(f"Thickness {L*1e9:.0f} nm, rel. permittivity {eps_r:.0f}, mobility {mu*1e4:.2f} cm2/Vs")
print(f"Nc {Nc*1e-6:.1e} cm-3, Nt {Nt*1e-6:.1e} cm-3, Et {Et:.3f} eV")
print(f"T {T_room:.0f} K, kT {kT:.5f} eV, l = Et/kT {l:.4f}")
print(f"kappa {kappa_l:.4f}, chi_l {chi_l:.4f}, voltage ratio per step {r:.4f}")
print(f"Thermal factor {thermal_factor(l):.4f}, secant factor {secant_factor(r):.4f}")
print(f"Depth offset kT ln(kappa) {kT*np.log(kappa_l)*1e3:.2f} meV")
print(f"Depth factor kappa^(-1/l) {kappa_l**(-1/l):.4f}")
print(f"J at 1 V: numeric {J[0]*1e-4:.4e}, power law {J_law*1e-4:.4e} A/cm2")
print(f"J at {V[1]:.4f} V {J[1]*1e-4:.4e} A/cm2; at 10 V {J[-1]*1e-4:.4e} A/cm2")
print(f"First-step Fermi shift {shift[0]*1e3:.3f} meV")
print(f"Predicted recovered/true: chi=1 {R_pred:.4f}, chi=2 {predicted_ratio(l, r, 2):.4f}")
print("Columns: V1 V2 (V), depth (eV), g plain chi=1 (1/(eV cm3)), ratios to true:")
print(" plain, slope-corrected, slope- and thermally corrected")
for i in range(len(g1)):
    print(f" {V[i]:6.3f} {V[i+1]:6.3f} {E1[i]:.4f} {g1[i]*1e-6:.3e}"
          f" {R1[i]:.4f} {R2[i]:.4f} {R3[i]:.4f}")
print(f"Slope-corrected depth, first and last step: {E2[0]:.4f}, {E2[-1]:.4f} eV")
for ratio, got, want in coarse:
    print(f"Step ratio {ratio:.0f}: plain/true {got:.4f}, predicted {want:.4f}")
print(f"Gaussian band added: slope m from {mb[window].min():.3f} to {mb[window].max():.3f}")
print(f"Largest error of kappa = 2-1/m there {identity_error:.1e}")
print(f"Current noise {noise*100:.1f} %, ln r = 0.1: scatter {scatter*100:.2f} %, law {scatter_law*100:.2f} %")
print(f"Best ln r: sampled {s_best:.3f}, law {s_law:.3f}; voltage ratio {np.exp(s_law):.3f}")
print(f"Rms error from noise and step size alone at best step {min(rms)*100:.2f} %")
print(f"At {T_use:.0f} K: plain/true first {R_hot[0]:.4f}, last {R_hot[-1]:.4f}, predicted {R_hot_pred:.4f}")
print(f"Contact Fermi depth in diffusion run {contact_depth:.3f} eV")
print("J with diffusion / J drift-only:")
for k in (16, 24, 32, 40):
    print(f" at {V_sweep[k]:.2f} V: {excess[k]:.3f}")
print("Diffusion data, plain/true and slope-corrected/true:")
for i in (0, 3, 5, 7):
    print(f" step {V[i]:.2f}-{V[i+1]:.2f} V: {R_dd[i]:.3f}, {R_dc[i]:.3f}")
print(f"Exit field at 10 V {F_exit*1e-8:.3f} MV/cm; rough breakdown {breakdown*1e-8:.1f} MV/cm")
print(f"Coulomb lowering at that field {lowering*np.sqrt(F_exit):.3f} eV (optical permittivity {eps_optical:.0f})")
print(f"Charged-empty traps: J multiplied by {J_pf[0]/J[0]:.2e} at 1 V, {J_pf[-1]/J[-1]:.2e} at 10 V")
print(f"Charged-empty traps: plain/true first {R_pf[0]:.3f}, last {R_pf[-1]:.3f}")
print(f"Largest single-energy tunnelling gain in emission exponent at 10 V {tunnel_gain:.3f} (energy {tunnel_gain*kT*1e3:.1f} meV)")
print(f"Free share of charge at exit, 10 V {n_exit/rho_top*100:.3f} %")
print(f"Free density / Nc at exit, 10 V {n_exit/Nc:.2e}")
print(f"Drift-only film heating bound at 10 V {heating:.3f} K (conductivity {heat_cond:.1f} W/mK)")
print("success")
```

Running it gives:

```
Thickness 300 nm, rel. permittivity 30, mobility 0.10 cm2/Vs
Nc 1.0e+20 cm-3, Nt 1.0e+19 cm-3, Et 0.080 eV
T 300 K, kT 0.02585 eV, l = Et/kT 3.0945
kappa 1.7558, chi_l 1.3270, voltage ratio per step 1.3335
Thermal factor 1.1949, secant factor 1.0035
Depth offset kT ln(kappa) 14.55 meV
Depth factor kappa^(-1/l) 0.8337
J at 1 V: numeric 4.4693e-04, power law 4.4701e-04 A/cm2
J at 1.3335 V 1.4521e-03 A/cm2; at 10 V 5.4473e+00 A/cm2
First-step Fermi shift 23.022 meV
Predicted recovered/true: chi=1 0.7533, chi=2 1.5067
Columns: V1 V2 (V), depth (eV), g plain chi=1 (1/(eV cm3)), ratios to true:
 plain, slope-corrected, slope- and thermally corrected
  1.000  1.334 0.4693 2.669e+17 0.7535 1.1991 1.0034
  1.334  1.778 0.4463 3.559e+17 0.7536 1.1992 1.0035
  1.778  2.371 0.4233 4.747e+17 0.7539 1.1994 1.0035
  2.371  3.162 0.4003 6.333e+17 0.7544 1.1996 1.0035
  3.162  4.217 0.3773 8.452e+17 0.7553 1.2000 1.0036
  4.217  5.623 0.3543 1.129e+18 0.7568 1.2008 1.0037
  5.623  7.499 0.3314 1.509e+18 0.7597 1.2018 1.0035
  7.499 10.000 0.3085 2.021e+18 0.7648 1.2064 1.0058
Slope-corrected depth, first and last step: 0.4839, 0.3230 eV
Step ratio 2: plain/true 0.7662, predicted 0.7659
Step ratio 4: plain/true 0.8133, predicted 0.8123
Gaussian band added: slope m from 3.434 to 4.811
Largest error of kappa = 2-1/m there 1.4e-05
Current noise 1.0 %, ln r = 0.1: scatter 4.57 %, law 4.57 %
Best ln r: sampled 0.424, law 0.426; voltage ratio 1.532
Rms error from noise and step size alone at best step 1.32 %
At 358 K: plain/true first 0.8496, last 0.8946, predicted 0.8476
Contact Fermi depth in diffusion run 0.050 eV
J with diffusion / J drift-only:
 at 1.00 V: 16.514
 at 3.16 V: 4.029
 at 10.00 V: 1.839
 at 31.62 V: 1.229
Diffusion data, plain/true and slope-corrected/true:
 step 1.00-1.33 V: 0.623, 0.894
 step 2.37-3.16 V: 0.675, 1.016
 step 4.22-5.62 V: 0.707, 1.080
 step 7.50-10.00 V: 0.740, 1.138
Exit field at 10 V 0.585 MV/cm; rough breakdown 1.0 MV/cm
Coulomb lowering at that field 0.237 eV (optical permittivity 6)
Charged-empty traps: J multiplied by 5.74e+00 at 1 V, 7.25e+01 at 10 V
Charged-empty traps: plain/true first 0.314, last 0.182
Largest single-energy tunnelling gain in emission exponent at 10 V 0.629 (energy 16.3 meV)
Free share of charge at exit, 10 V 0.239 %
Free density / Nc at exit, 10 V 5.81e-06
Drift-only film heating bound at 10 V 0.163 K (conductivity 1.0 W/mK)
success
```
